# Surface potential of laterally varying oxide charge beneath a metal gate: a program that tests the result

```python
# RESULT UNDER TEST
# A sheet charge sigma_k*cos(k x) at the Si/SiO2 interface, under an ideal metal
# gate at distance tox, with carrier-free silicon filling the half-space below,
# gives the interface potential
#     phi_k = sigma_k / ( k * (eps_si + eps_ox*coth(k*tox)) ).
# Symbols: k lateral wavevector, eps_* permittivities, tox oxide thickness.
# Internal units: nm, V, elementary charges; permittivities are relative, and
# Q_EPS0 = e/eps0 (V nm) converts charge numbers into potentials.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import j0

Q_EPS0 = const.e / const.epsilon_0 * 1e9
TEMPERATURE = 300.0
VT = const.k * TEMPERATURE / const.e
EPS_SI, EPS_OX, TOX = 11.7, 3.9, 5.0
AMPLITUDE = 1e11 * 1e-14          # charge-number amplitude, nm^-2
MEAN_DENSITY = 2e11 * 1e-14       # mean number of charges, nm^-2
PERIOD = 50.0
K = 2 * np.pi / PERIOD
DEPTH = 2.0                       # depth at which a channel reads the potential
H = 0.02                          # grid step
N_OX = round(TOX / H)
N_SI = round(1000.0 / H)
Z_SI = (np.arange(N_SI) + 0.5) * H    # cell centres below the interface


def response(k, eps_ox=EPS_OX):
    """Derived formula: potential (V) per unit sheet charge number (nm^-2)."""
    return Q_EPS0 / (k * (EPS_SI + eps_ox / np.tanh(k * TOX)))


def transfer(k, eps_ox=EPS_OX):
    """Derived formula: interface potential per unit gate potential ripple."""
    return eps_ox / (EPS_SI * np.sinh(k * TOX) + eps_ox * np.cosh(k * TOX))


def cells(eps_ox=EPS_OX):
    return np.concatenate([np.full(N_OX, eps_ox), np.full(N_SI, EPS_SI)])


def poisson(k, eps, source=N_OX, charge=1.0, mobile=None, sheet=0.0, gate=0.0):
    """Finite-volume Poisson solution; node 0 is the gate, last node is grounded.
    mobile: linear screening term per cell (nm^-2); sheet: the same for a plane
    at the source node (nm^-1)."""
    a = k**2 * eps + (0.0 if mobile is None else mobile)
    diagonal = (eps[:-1] + eps[1:]) / H + H * (a[:-1] + a[1:]) / 2
    diagonal[source - 1] += sheet
    band = np.zeros((3, len(diagonal)))
    band[0, 1:] = -eps[1:-1] / H
    band[1] = diagonal
    band[2, :-1] = -eps[1:-1] / H
    rhs = np.zeros(len(diagonal))
    rhs[source - 1] = charge * Q_EPS0
    rhs[0] += eps[0] * gate / H
    return np.concatenate([[gate], solve_banded((1, 1), band, rhs), [0.0]])


# Potential, profiles, flux shares and gate coupling against the direct solution
worst = 0.0
for eps_ox in (3.9, 20.0):
    for period in (5.0, 20.0, 50.0, 500.0):
        k = 2 * np.pi / period
        tol = 0.5 * (k * H)**2 + 1e-7     # second-order grid error plus round-off
        eps = cells(eps_ox)
        phi = poisson(k, eps)
        error = abs(phi[N_OX] / response(k, eps_ox) - 1)
        worst = max(worst, error)
        assert error < tol
        below = phi[N_OX + round(DEPTH / H)] / phi[N_OX]
        assert abs(below - np.exp(-k * DEPTH)) < 2 * tol
        middle = phi[N_OX // 2] / phi[N_OX]
        assert abs(middle - np.sinh(k * TOX / 2) / np.sinh(k * TOX)) < 2 * tol
        flux_si = EPS_SI * ((phi[N_OX] - phi[N_OX + 1]) / H
                            + k**2 * H * phi[N_OX] / 2) / Q_EPS0
        share = EPS_SI / (EPS_SI + eps_ox / np.tanh(k * TOX))
        assert abs(flux_si - share) < 2 * tol
        induced = eps_ox * (phi[1] - phi[0]) / H / Q_EPS0
        assert abs(induced - transfer(k, eps_ox)) < 2 * tol
        ripple = poisson(k, eps, charge=0.0, gate=1.0)[N_OX]
        assert abs(ripple - transfer(k, eps_ox)) < 2 * tol

# Long- and short-wave limits
k_small = 1e-4
local = Q_EPS0 * TOX / EPS_OX
slope = (1 - response(k_small) / local) / (k_small * TOX)
assert abs(slope / (EPS_SI / EPS_OX) - 1) < 0.01
k_large = 2 * np.pi / 5.0
short = Q_EPS0 / (k_large * (EPS_SI + EPS_OX))
assert abs(poisson(k_large, cells())[N_OX] / short - 1) < 5e-4

# One elementary charge: image series against Hankel quadrature
BETA = (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)


def point_charge(r):
    total = 1 / np.sqrt(r**2 + DEPTH**2)
    for n in range(1, 50):
        total = total - (1 - BETA) * BETA**(n - 1) / np.sqrt(
            r**2 + (DEPTH + 2 * n * TOX)**2)
    return Q_EPS0 * total / (2 * np.pi * (EPS_SI + EPS_OX))


for r in (0.0, 10.0, 40.0):
    hankel = quad(lambda k: k * response(k) * np.exp(-k * DEPTH) * j0(k * r)
                  / (2 * np.pi), 1e-10, 12.0, limit=1000, epsabs=1e-11)[0]
    assert abs(hankel - point_charge(r)) < 1e-8

# Random charges: spectral variance against explicit random placement
variance = MEAN_DENSITY / (2 * np.pi) * quad(
    lambda k: k * response(k)**2 * np.exp(-2 * k * DEPTH), 1e-10, 12.0,
    limit=500)[0]
rms = np.sqrt(variance)
rng = np.random.default_rng(7)
samples, radius = 40000, 150.0
counts = rng.poisson(MEAN_DENSITY * np.pi * radius**2, samples)
distance = radius * np.sqrt(rng.random(counts.sum()))
table_r = np.linspace(0.0, radius, 6001)
values = np.interp(distance, table_r, point_charge(table_r))
owner = np.repeat(np.arange(samples), counts)
rms_sampled = np.bincount(owner, weights=values, minlength=samples).std()
assert abs(rms_sampled / rms - 1) < 0.04      # sampling error is about 0.7 percent

# Worked example
phi_main = AMPLITUDE * response(K)
coth = 1 / np.tanh(K * TOX)
share_si = EPS_SI / (EPS_SI + EPS_OX * coth)
field_ox = K * coth * phi_main * 10           # V/nm to MV/cm

# Neglected effects, each from the direct solution on the same grid
base = cells()
reference = poisson(K, base)[N_OX]


def change(value, ref=reference):
    return 100 * (value / ref - 1)


ACCEPTORS, INTRINSIC, BENDING = 1e17 * 1e-21, 1e10 * 1e-21, 0.6
width = np.sqrt(2 * EPS_SI * BENDING / (Q_EPS0 * ACCEPTORS))
debye = np.sqrt(EPS_SI * VT / (Q_EPS0 * ACCEPTORS))
band_bending = BENDING * np.clip(1 - Z_SI / width, 0, None)**2
carriers = (ACCEPTORS * np.exp(-band_bending / VT)
            + INTRINSIC**2 / ACCEPTORS * np.exp(band_bending / VT))
no_oxide_carriers = np.zeros(N_OX)
depleted = np.concatenate([no_oxide_carriers, Q_EPS0 * carriers / VT])
change_dep = change(poisson(K, base, mobile=depleted)[N_OX])
k_long = 2 * np.pi / 500.0
change_dep_long = change(poisson(k_long, base, mobile=depleted)[N_OX],
                         poisson(k_long, base)[N_OX])
assert abs(change_dep_long) > 5 * abs(change_dep)

INVERSION, LAYER = 1e12 * 1e-14, 2.0
electrons = INVERSION / LAYER * np.exp(-Z_SI / LAYER)
inverted = np.concatenate([no_oxide_carriers, Q_EPS0 * electrons / VT])
change_inv = change(poisson(K, base, mobile=inverted)[N_OX])
assert change_inv < -40

TRAPS = 1e11 * 1e-14                          # per nm^2 and eV
change_traps = change(poisson(K, base, sheet=Q_EPS0 * TRAPS)[N_OX])

METAL_LENGTH, n_metal = 0.05, round(1.0 / H)
eps_metal = np.concatenate([np.ones(n_metal), base])
screen = np.concatenate([np.full(n_metal, METAL_LENGTH**-2), np.zeros(len(base))])
change_metal = change(poisson(K, eps_metal, source=N_OX + n_metal,
                              mobile=screen)[N_OX + n_metal])

TRANSITION, EPS_TRANSITION = 0.5, 7.0
eps_transition = base.copy()
eps_transition[N_OX - round(TRANSITION / H):N_OX] = EPS_TRANSITION
change_transition = change(poisson(K, eps_transition)[N_OX])

SHIFT = 0.3
change_shift = change(poisson(K, base, source=N_OX - round(SHIFT / H))[N_OX])

GATE_RIPPLE = 0.1
ripple_main = GATE_RIPPLE * transfer(K)
field_mean = EPS_SI / EPS_OX * 2 * BENDING / width * 10

print(f"temperature {TEMPERATURE:.0f} K, thermal voltage {VT*1e3:.2f} mV")
print(f"relative permittivity: silicon {EPS_SI}, oxide {EPS_OX}")
print(f"oxide thickness {TOX:.1f} nm, lateral period {PERIOD:.0f} nm")
print(f"charge amplitude {AMPLITUDE*1e14:.1e} cm^-2 (elementary charges)")
print(f"charge amplitude {AMPLITUDE*1e14*const.e*1e6:.4f} uC/cm2")
print(f"mean charge density {MEAN_DENSITY*1e14:.1e} cm^-2")
print(f"k = {K:.4f} nm^-1, k*tox = {K*TOX:.4f}, coth(k*tox) = {coth:.4f}")
print(f"eps_si + eps_ox*coth (relative) = {EPS_SI+EPS_OX*coth:.3f}")
print(f"surface potential amplitude, formula: {phi_main*1e3:.3f} mV")
print(f"surface potential amplitude, direct:  {AMPLITUDE*reference*1e3:.3f} mV")
print(f"local capacitor rule sigma*tox/eps_ox: {AMPLITUDE*local*1e3:.3f} mV")
print(f"share of flux entering silicon: {100*share_si:.1f} %")
print(f"gate coupling T = {transfer(K):.4f}")
print(f"normal oxide field amplitude at interface: {field_ox:.4f} MV/cm")
print(f"amplitude at depth {DEPTH:.0f} nm: {phi_main*np.exp(-K*DEPTH)*1e3:.3f} mV")
print("period (nm), formula (mV), direct (mV), formula/local rule:")
for period in (5.0, 20.0, 50.0, 500.0):
    k = 2 * np.pi / period
    direct = AMPLITUDE * poisson(k, base)[N_OX] * 1e3
    print(f"  {period:5.0f}  {AMPLITUDE*response(k)*1e3:8.4f}"
          f"  {direct:8.4f}  {response(k)/local:.4f}")
print(f"largest relative error of formula against direct: {worst:.1e}")
print(f"one charge, potential at depth {DEPTH:.0f} nm:")
for r in (0.0, 10.0, 40.0):
    print(f"  lateral distance {r:.0f} nm: {point_charge(r)*1e3:.3f} mV")
print(f"random charges, rms at that depth, spectral: {rms*1e3:.2f} mV")
print(f"random charges, rms at that depth, sampled:  {rms_sampled*1e3:.2f} mV")
print(f"acceptors {ACCEPTORS*1e21:.0e} cm^-3, band bending {BENDING} V")
print(f"intrinsic density (rough) {INTRINSIC*1e21:.0e} cm^-3")
print(f"depletion width {width:.1f} nm, Debye length {debye:.1f} nm")
print(f"oxide field balancing depletion charge: {field_mean:.2f} MV/cm")
print("change of surface potential from neglected effects:")
print(f"  holes and electrons, parabolic bending, period 50 nm: {change_dep:.1e} %")
print(f"  holes and electrons, parabolic bending, period 500 nm: {change_dep_long:.1f} %")
print(f"  inversion {INVERSION*1e14:.0e} cm^-2, decay length {LAYER:.0f} nm:"
      f" {change_inv:.1f} %")
print(f"  interface traps {TRAPS*1e14:.0e} cm^-2 eV^-1: {change_traps:.2f} %")
print(f"  metal screening length {METAL_LENGTH} nm: {change_metal:.2f} %")
print(f"  transition layer {TRANSITION} nm, permittivity {EPS_TRANSITION}:"
      f" {change_transition:.2f} %")
print(f"  charge {SHIFT} nm inside oxide: {change_shift:.2f} %")
print(f"gate patch ripple {GATE_RIPPLE*1e3:.0f} mV gives {ripple_main*1e3:.1f} mV"
      " at interface")
print("verified")
```

Printed output:

```
temperature 300 K, thermal voltage 25.85 mV
relative permittivity: silicon 11.7, oxide 3.9
oxide thickness 5.0 nm, lateral period 50 nm
charge amplitude 1.0e+11 cm^-2 (elementary charges)
charge amplitude 0.0160 uC/cm2
mean charge density 2.0e+11 cm^-2
k = 0.1257 nm^-1, k*tox = 0.6283, coth(k*tox) = 1.7957
eps_si + eps_ox*coth (relative) = 18.703
surface potential amplitude, formula: 7.699 mV
surface potential amplitude, direct:  7.699 mV
local capacitor rule sigma*tox/eps_ox: 23.199 mV
share of flux entering silicon: 62.6 %
gate coupling T = 0.3110
normal oxide field amplitude at interface: 0.0174 MV/cm
amplitude at depth 2 nm: 5.988 mV
period (nm), formula (mV), direct (mV), formula/local rule:
      5    0.9231    0.9230  0.0398
     20    3.6107    3.6107  0.1556
     50    7.6991    7.6990  0.3319
    500   19.4980   19.4980  0.8405
largest relative error of formula against direct: 7.9e-05
one charge, potential at depth 2 nm:
  lateral distance 0 nm: 81.326 mV
  lateral distance 10 nm: 9.137 mV
  lateral distance 40 nm: 0.580 mV
random charges, rms at that depth, spectral: 20.88 mV
random charges, rms at that depth, sampled:  20.90 mV
acceptors 1e+17 cm^-3, band bending 0.6 V
intrinsic density (rough) 1e+10 cm^-3
depletion width 88.1 nm, Debye length 12.9 nm
oxide field balancing depletion charge: 0.41 MV/cm
change of surface potential from neglected effects:
  holes and electrons, parabolic bending, period 50 nm: -4.7e-04 %
  holes and electrons, parabolic bending, period 500 nm: -4.7 %
  inversion 1e+12 cm^-2, decay length 2 nm: -60.7 %
  interface traps 1e+11 cm^-2 eV^-1: -0.76 %
  metal screening length 0.05 nm: 1.08 %
  transition layer 0.5 nm, permittivity 7.0: -2.80 %
  charge 0.3 nm inside oxide: -6.70 %
gate patch ripple 100 mV gives 31.1 mV at interface
verified
```
